\section*{One configuration for a thermal band edge: comments on the special displacement method}

\paragraph{The statement.}
A periodic supercell holds $N=L^3$ primitive cells, $L$ along each lattice direction, with $r$ atoms per cell. Atom $\kappa$ has mass $M_\kappa$, and $M_0$ is an arbitrary reference mass. The special displacement along Cartesian direction $\alpha$ is
\begin{equation}
\Delta\tau_{\kappa\alpha}=\left(\frac{M_0}{M_\kappa}\right)^{1/2}\sum_v S_v\,e_{\kappa\alpha,v}\,\sigma_{v,T},\qquad S_v=\pm1 .
\end{equation}
Here $v$ runs over the real vibrational modes, $e_{\kappa\alpha,v}$ are their orthonormal mass-weighted eigenvectors and $\sigma_{v,T}$ their thermal widths. With the signs built below, this one configuration gives, as $N\to\infty$, the cell-averaged thermal displacement correlations and the thermal mean $\langle E\rangle_T$ of a band-edge energy. The diagonal quartic terms leave a bias that falls as $1/N$.

\paragraph{The premises.}
\begin{itemize}
\item[(a)] The nuclei are harmonic and in equilibrium at temperature $T$. The three uniform translations are left out, and all other frequencies $\omega_v$ are positive.
\item[(b)] $E$ is computed at fixed nuclei and $\langle E\rangle_T$ averages it over the nuclear positions, so no phonon quantum is added to the edge. $E$ belongs to a nondegenerate state or is the mean over a degenerate set, and it does not change when the displacement pattern is shifted by a lattice vector.
\item[(c)] $E$ is a polynomial of degree four in the mode coordinates. A coefficient of order $p$, multiplied by its $p$ widths, is at most $KN^{-p/2}$ in magnitude, with $K$ independent of $N$.
\item[(d)] The scaled coefficients vary smoothly with wavevector, in the sense defined in Comment 4.
\end{itemize}

\paragraph{Comment 1, on the width.}
Write a general displacement as $\Delta\tau_{\kappa\alpha}=(M_0/M_\kappa)^{1/2}\sum_v e_{\kappa\alpha,v}x_v$. The factor $M_0/M_\kappa$ cancels $M_\kappa$ in the kinetic energy, and orthonormality leaves independent oscillators of mass $M_0$. The virial theorem for one oscillator states that $M_0\omega_v^2\langle x_v^2\rangle$ equals its mean energy. The Boltzmann sum over the levels $\hbar\omega_v(n+\tfrac12)$ then gives
\begin{equation}
\sigma_{v,T}^2=\langle x_v^2\rangle=\frac{\hbar}{2M_0\omega_v}\coth\frac{\hbar\omega_v}{2k_{\rm B}T}.
\end{equation}
By Bloch's theorem for the harmonic oscillator, the thermal density of $x_v$ is a Gaussian. Hence $\langle x_v^4\rangle=3\sigma_v^4$, and every monomial that contains some mode to an odd power has zero mean. The index $T$ is dropped from here on.

\paragraph{Comment 2, on neighbouring modes.}
Neighbours are neighbours in wavevector, so the modes must first be sorted by wavevector. For a pair $(\mathbf q,-\mathbf q)$ with $2\mathbf q$ not a reciprocal lattice vector, each branch with complex polarisation $\epsilon_{\kappa\alpha}(\mathbf q)$ supplies two real eigenvectors,
\begin{equation}
\sqrt{2/N}\,\mathrm{Re}\left[\epsilon_{\kappa\alpha}e^{i\mathbf q\cdot\mathbf R}\right],\qquad
\sqrt{2/N}\,\mathrm{Im}\left[\epsilon_{\kappa\alpha}e^{i\mathbf q\cdot\mathbf R}\right],
\end{equation}
where $\mathbf R$ labels the cell. Both have the same width. The pair thus forms a group $g$ of $m=6r$ real modes, written $v=(g,i)$ with $i=0,\dots,m-1$. At most eight wavevectors satisfy $\mathbf q\equiv-\mathbf q$ modulo a reciprocal lattice vector, and each of them forms a smaller group of its own.

A shift by $\mathbf R$ rotates the two real modes of each branch by the angle $\mathbf q\cdot\mathbf R$. Averaging a monomial over all $N$ shifts therefore gives zero unless
\begin{equation}
\pm\mathbf q_1\pm\mathbf q_2\pm\dots\pm\mathbf q_p\equiv0
\end{equation}
for some choice of signs. By premise (b), coefficients that violate this condition vanish. At second order the condition leaves no coupling between different groups.

\paragraph{Comment 3, on what has to cancel.}
The second-order energy is
\begin{equation}
E_2=\frac12\sum_g\sum_{ik}A^g_{ik}x_{gi}x_{gk},\qquad
\langle E_2\rangle_T=\frac12\sum_g\sum_iA^g_{ii}\sigma_{gi}^2 .
\end{equation}
Inserting $x_{gi}=S_{gi}\sigma_{gi}$ gives the diagonal sum for every choice of signs, since $S_{gi}^2=1$. With $a_{ik}(\mathbf q_g)=\tfrac N2A^g_{ik}\sigma_{gi}\sigma_{gk}$, the excess is
\begin{equation}
\delta_2=\frac1N\sum_g\sum_{i\ne k}a_{ik}(\mathbf q_g)\,S_{gi}S_{gk}.
\end{equation}
The signs should therefore be chosen so that, for each pair $i\ne k$, the products $S_{gi}S_{gk}$ cancel over neighbouring groups. If all modes of a group carry one common sign, each product equals $+1$ and the signs produce no cancellation, even when that common sign alternates with $g$.

\paragraph{Comment 4, on signs that do the work.}
Choose a power of two $h\ge m$. Collect groups into blocks of $h$ neighbours in wavevector, numbered $j=0,\dots,h-1$ inside the block, and set
\begin{equation}
S_{gi}=\eta_g W_{ji},\qquad W_{ji}=(-1)^{\sum_b j_bi_b},\qquad \eta_g=\pm1,
\end{equation}
where $j_b$ and $i_b$ are binary digits. For $i\ne k$ some digit $b$ differs. Rows $j$ that differ in digit $b$ alone then contribute opposite values of $W_{ji}W_{jk}$ and cancel in pairs. Hence
\begin{equation}
\sum_{j=0}^{h-1}W_{ji}W_{jk}=h\,\delta_{ik}.
\end{equation}
The overall sign $\eta_g$ drops out of $S_{gi}S_{gk}$ and remains free for Comment 6.

Premise (d) now reads as follows. Inside each retained block, $a_{ik}$ differs from its value at one reference wavevector of the block by at most $w_N$. The groups outside retained blocks number $\nu_N$. Both $w_N$ and $\nu_N/N$ tend to zero. The groups with $\mathbf q\equiv-\mathbf q$, incomplete blocks and neighbourhoods of branch crossings are counted in $\nu_N$, and the phases of the polarisations are chosen continuous inside each block. In a retained block the reference value multiplies a vanishing sum, so the difference alone survives. There are at most $N$ groups for $N\ge8$, and $|a_{ik}|\le K$, so
\begin{equation}
|\delta_2|\le m(m-1)\left(w_N+K\,\nu_N/N\right)\to0 .
\end{equation}
If $a_{ik}$ has a bounded gradient in the retained blocks and these are compact, $w_N$ falls at least as fast as the mesh spacing, that is, as $N^{-1/3}$.

\paragraph{Comment 5, on thermal correlations.}
A single configuration has one value of $\Delta\tau_{\kappa\alpha}\Delta\tau_{\kappa'\alpha'}$ for a given pair of atoms, so the statement concerns the average over cells. Let $\kappa$ and $\kappa'$ now label atoms within a cell, and let $\mathbf d$ be a fixed lattice vector:
\begin{equation}
C_{\kappa\alpha,\kappa'\alpha'}(\mathbf d)=\frac1N\sum_{\mathbf R}\Delta\tau_{\kappa\alpha}(\mathbf R)\,\Delta\tau_{\kappa'\alpha'}(\mathbf R+\mathbf d).
\end{equation}
This is a shift-invariant quadratic form in the $x_v$. Comments 2 to 4 apply with its own coefficients $a_{ik}$, and $C$ tends to its thermal mean. Acoustic widths grow without bound as $\mathbf q\to0$, so the bound $K$ is replaced here by the condition that $N^{-1}\sum|a_{ik}|$ over the groups outside retained blocks tends to zero. In three dimensions an integrable $1/q^2$ growth satisfies it when the excluded region shrinks to zero volume.

\paragraph{Comment 6, on the overall signs.}
Correct second moments do not imply correct fourth moments. Take a ring of $N$ cells, $N$ even, with one coordinate $u_R$ per cell, equal widths $\sigma$ and all $\eta_g=+1$. Column $i=0$ of $W$ is constant, so all cosine modes add in phase at $R=0$, while the sine modes vanish there. With positive signs for the two modes at $q=0$ and $q=\pi$,
\begin{equation}
u_0=\sigma\left[\sqrt{\frac2N}\left(\frac N2-1\right)+\frac2{\sqrt N}\right]>\sigma\sqrt{\frac N2},
\qquad \frac1N\sum_Ru_R^4>\frac N4\,\sigma^4 .
\end{equation}
The thermal value is $3\sigma^4$. Since $N^{-1}\sum_Ru_R^2=\sigma^2$ by orthonormality, more than half of the summed squared displacement sits in one cell.

The free signs $\eta_g$ cure this. Let $V$ be the sum of all terms of $E$ in which some group occurs an odd number of times. Its thermal mean is zero. Treat the $\eta_g$ as independent fair signs: the mean of $V$ over them is zero, and its mean square is the sum of squared coefficients of the distinct products of $\eta$. Premise (c) and the wavevector condition of Comment 2 bound these contributions:
\begin{itemize}
\item Order one: one group, $\mathbf q=0$, with coefficient of order $N^{-1/2}$. Its square is of order $N^{-1}$.
\item Order two: none, because different groups do not couple.
\item Order three: three distinct groups give of order $N^2$ products with squares of order $N^{-3}$. A repeated group $g$ with a single group $h$ requires $\mathbf q_h\equiv0$ or $\mathbf q_h\equiv\pm2\mathbf q_g$. The first case sums of order $N$ terms into one coefficient of order $N^{-1/2}$; the second gives a total of order $N^{-2}$.
\item Order four: four distinct groups give of order $N^3$ products with squares of order $N^{-4}$. A repeated group with two distinct single groups $h,k$ requires $2\mathbf q_g\equiv\pm\mathbf q_h\pm\mathbf q_k$, which a bounded number of $g$ satisfy. These give a total of order $N^{-2}$.
\end{itemize}
The mean square is thus at most $B^2/N$ with $B$ independent of $N$. Since not every value of $V^2$ can exceed its mean, a choice of $\eta_g$ exists with
\begin{equation}
|V|\le B\,N^{-1/2}.
\end{equation}

\paragraph{Comment 7, on the quartic bias.}
Let $E_{vv\mu\mu}$ denote fourth derivatives at $x=0$. A product $x_v^2x_\mu^2$ with $v\ne\mu$ arises from six orderings of its indices, so the squared part of the fourth-order energy is
\begin{equation}
E_4^{\rm sq}=\frac1{24}\sum_vE_{vvvv}x_v^4+\frac18\sum_{v\ne\mu}E_{vv\mu\mu}x_v^2x_\mu^2 .
\end{equation}
The second sum has the same value in the special configuration and in the thermal mean. In the first, the configuration supplies $\sigma_v^4$ where the mean supplies $3\sigma_v^4$. The difference, configuration minus mean, is
\begin{equation}
\delta_4=-\frac1{12}\sum_vE_{vvvv}\,\sigma_v^4,\qquad |\delta_4|\le\frac{rK'}{4N},
\end{equation}
where $|E_{vvvv}|\sigma_v^4\le K'/N^2$ by premise (c), and there are fewer than $3rN$ modes. If all the $E_{vvvv}$ are negative, $\delta_4$ is positive.

One class of quartic terms is left: every group occurs an even number of times, but some mode occurs to an odd power. Its thermal mean is zero. With two different groups, at least one of them carries a product $S_{gi}S_{gk}$ with $i\ne k$. Premise (d), applied to the $N^2$-scaled coefficient as a function of $\mathbf q_g$ with the other group fixed, makes the block sums cancel as in Comment 4. Pairs with $g=g'$ or $2(\mathbf q_g\pm\mathbf q_{g'})\equiv0$ are exempted from this smoothness. They number of order $N$ and contribute of order $N\cdot N^{-2}=N^{-1}$.

\paragraph{Comment 8, on the limit.}
Collecting all orders,
\begin{equation}
E(\Delta\tau)-\langle E\rangle_T=\delta_4+\rho_N,\qquad
|\rho_N|\le D\left(w_N+\frac{\nu_N}N+N^{-1/2}\right),
\end{equation}
with $D$ independent of $N$. Both parts vanish as $N\to\infty$, which proves the statement. The $1/N$ law belongs to $\delta_4$; the bound on $\rho_N$ falls more slowly.

\paragraph{Comment 9, a silicon edge in an $8\times8\times8$ supercell.}
The compiled fundamental gap of Si at 300 K is 1.12 eV (Wing 2021). It lies below the compiled direct gap of 3.35 eV (Tiago 2004), so the edge is indirect. With $r=2$ the supercell has $N=$ 512 cells, $n=6N-3=$ 3069 modes and $G=(N-8)/2=$ 252 groups of twelve modes, and $h=2^4$ suffices.

The edge is described by a model in which every mode has the compiled transverse optical wavenumber 517 cm$^{-1}$ (Ioffe Institute). With $y_v=x_v(2M_0\omega/\hbar)^{1/2}$ and $Q=n^{-1}\sum_vy_v^2$, let
\begin{equation}
E=E_{\rm s}+aQ+bQ^2+\frac cN\sum_{g=0}^{G-1}\left(1-\frac gG\right)\left(y_{g0}y_{g1}+y_{g2}y_{g3}\right).
\end{equation}
Modes 0 and 2 are the two real modes of one branch, and 1 and 3 those of another, so the cross term is shift-invariant. The assumed parameters are $a=$ −50 meV, $b=$ −5 meV and $c=$ 50 meV. The static edge $E_{\rm s}$ is set so that $\langle E\rangle_T$ equals the compiled gap. All terms are even in each group, so the $\eta_g$ drop out.

Each $y_v$ has the variance $\Theta=\coth(\hbar\omega/2k_{\rm B}T)=$ 1.18. The Gaussian moments give $\langle Q^2\rangle=\Theta^2(1+2/n)$, while the configuration has $Q^2=\Theta^2$. Therefore
\begin{equation}
\delta_4=-\frac{2b\,\Theta^2}{n},
\end{equation}
which is 0.00456 meV. It agrees with Comment 7, since $E_{vvvv}\sigma_v^4=24b\Theta^2/n^2$.

Number the rows of $W$ along the order $g$, the last block being incomplete. Both cross products then carry the sign $(-1)^g$. Consecutive terms differ by $1/G$, and $G/2$ such pairs sum to $1/2$ for each product, so
\begin{equation}
\delta_2=\frac{c\,\Theta}{N},
\end{equation}
which is 0.116 meV. One common sign per group would give $c\,\Theta(G+1)/N$ instead, or 29.2 meV.

The single configuration thus places the model edge at $\langle E\rangle_T+\delta_2+\delta_4=$ 1.12012 eV. For these assumed couplings the cross remainder exceeds the quartic bias, and the relative signs inside the groups have reduced it by the factor $G+1=$ 253.